# Silicon-silicon bonds and trap density in silicon-rich nitride

## Problem

The charge-trapping layer of a nonvolatile memory cell is a film of amorphous silicon nitride, SiN\(_x\), where \(x=N_{\rm N}/N_{\rm Si}\) is the ratio of nitrogen to silicon atoms. Assume at first that every silicon atom has four single bonds, every nitrogen atom has three, there are no N–N bonds, and the film contains no other element.

Take \(x=1.2\), mass density \(\rho=2.9\ \mathrm{g/cm^3}\), thickness \(d=6\ \mathrm{nm}\) and trap density \(N_t=10^{19}\ \mathrm{cm^{-3}}\). These are rough values for a silicon-rich film. The molar masses are \(M_{\rm Si}=28.085\) and \(M_{\rm N}=14.007\ \mathrm{g/mol}\).

1. Find the number of Si–Si bonds per silicon atom as a function of \(x\), and evaluate it at \(x=1.2\).
2. Find the density of Si–Si bonds and compare it with \(N_t\).
3. How close to \(4/3\) would \(x\) have to be for the two densities to be equal?
4. Allow hydrogen, N–N bonds and dangling bonds. Could they overturn the comparison?
5. Trap densities are often inferred from stored charge. Could such an experiment charge every Si–Si bond, and what does the comparison say about the nature of the traps?

## Solution

### 1. Counting bond ends

Every bond has two ends, each on an atom. Let \(B_{\rm SiSi}\) and \(B_{\rm SiN}\) be the numbers of bonds of the two kinds present, each bond counted once.

The silicon atoms supply \(4N_{\rm Si}\) ends. An Si–Si bond uses two of them and an Si–N bond uses one:

\[
4N_{\rm Si}=2B_{\rm SiSi}+B_{\rm SiN}.
\]

The nitrogen atoms supply \(3N_{\rm N}\) ends. Without N–N bonds, each of these ends belongs to a different Si–N bond:

\[
3N_{\rm N}=B_{\rm SiN}.
\]

Substituting the second equation into the first gives

\[
2B_{\rm SiSi}=4N_{\rm Si}-3N_{\rm N}.
\]

Dividing by \(2N_{\rm Si}\) and using \(N_{\rm N}=xN_{\rm Si}\),

\[
b\equiv\frac{B_{\rm SiSi}}{N_{\rm Si}}=\frac{4-3x}{2}.
\]

The factor \(1/2\) is there because an Si–Si bond is shared by two silicon atoms. The mean number of silicon neighbours of a silicon atom is \(2b=4-3x\), twice the number of bonds per atom.

At \(x=0\) the formula gives \(b=2\), as in pure silicon, where four bonds per atom are each shared by two atoms. At \(x=4/3\), the composition Si\(_3\)N\(_4\), it gives \(b=0\). For \(x>4/3\) it is negative, which means that the assumptions cannot all hold: the nitrogen atoms then have more bond ends than silicon can accept.

At the given composition,

\[
b=\frac{4-3(1.2)}{2}=\frac{0.4}{2}=0.2 .
\]

There is one Si–Si bond for every five silicon atoms. Each silicon atom also has on average \(3x=3.6\) Si–N bonds, so Si–Si bonds make up \(0.2/3.8\), or about 5%, of all bonds.

An explicit structure shows the same count. A block of crystalline \(\beta\)-Si\(_3\)N\(_4\) with 270 silicon and 360 nitrogen atoms has 1080 Si–N bonds and no Si–Si bonds, as found from the distances between its atoms. Removing 36 nitrogen atoms leaves \(324/270=1.2\) nitrogen atoms per silicon atom and frees \(3\times36=108\) silicon bond ends. Joined in pairs, these make 54 Si–Si bonds, and \(54/270=0.2\). The joining concerns only which atoms are connected; the structure is not relaxed, and some of the joined atoms may be far apart.

The count does not depend on how the excess silicon is distributed. Suppose that it gathers in silicon regions inside Si\(_3\)N\(_4\). Of 100 silicon atoms, the 120 nitrogen atoms require \(120\times 3/4=90\) for Si\(_3\)N\(_4\). The remaining 10 form silicon with two bonds per atom, or 20 Si–Si bonds per 100 silicon atoms. This is again \(b=0.2\). The estimate ignores the boundaries between the regions, but the balance of bond ends includes them as long as every atom there is fully coordinated.

### 2. From bonds per atom to bonds per volume

One mole of SiN\(_x\) units contains one mole of silicon atoms and has the mass

\[
M_{\rm Si}+xM_{\rm N}=28.085+1.2(14.007)=44.893\ \mathrm{g}.
\]

The density of silicon atoms is therefore

\[
n_{\rm Si}=\frac{\rho N_A}{M_{\rm Si}+xM_{\rm N}}
=\frac{(2.9)(6.022\times10^{23})}{44.893}\ \mathrm{cm^{-3}}
=3.89\times10^{22}\ \mathrm{cm^{-3}}.
\]

Multiplying by the number of bonds per silicon atom,

\[
n_{\rm SiSi}=b\,n_{\rm Si}=0.2\,(3.89\times10^{22}\ \mathrm{cm^{-3}})
=7.8\times10^{21}\ \mathrm{cm^{-3}},
\]

or 7.8 bonds per cubic nanometre. The ratio to the trap density is

\[
\frac{n_{\rm SiSi}}{N_t}=\frac{7.8\times10^{21}}{10^{19}}\approx 780 .
\]

The Si–Si bonds outnumber the traps by nearly three orders of magnitude. In terms of the typical spacing \(n^{-1/3}\), the bonds are about 0.50 nm apart and the traps about 4.6 nm apart, if both are spread evenly through the film.

### 3. The composition at which the densities agree

Write \(\delta=4/3-x\). Then

\[
b=\frac{4-3x}{2}=\frac32\left(\frac43-x\right)=\frac32\,\delta ,
\]

and the condition \(b\,n_{\rm Si}=N_t\) becomes

\[
\delta=\frac{2N_t}{3n_{\rm Si}} .
\]

The silicon density itself depends on \(x\), but \(\delta\) will turn out to be tiny. To leading order, \(n_{\rm Si}\) may therefore be evaluated at \(x=4/3\), with the mass density held at \(2.9\ \mathrm{g/cm^3}\):

\[
\delta\simeq\frac{2N_t\left(M_{\rm Si}+\tfrac43M_{\rm N}\right)}{3\rho N_A}
\approx1.8\times10^{-4}.
\]

Solving the condition numerically, with the dependence of \(n_{\rm Si}\) on \(x\) kept, gives the same value to two digits. An error of 0.01 in \(x\) is more than fifty times this gap. The actual film, with \(\delta=0.133\), is far from the point of equality.

### 4. Hydrogen, N–N bonds and dangling bonds

Let \(B_{\rm SiH}\), \(B_{\rm NH}\) and \(B_{\rm NN}\) be the numbers of the additional bonds, and let \(d_{\rm Si}\) and \(d_{\rm N}\) be the numbers of unused bond ends on silicon and nitrogen. The two balances become

\[
4N_{\rm Si}=2B_{\rm SiSi}+B_{\rm SiN}+B_{\rm SiH}+d_{\rm Si},
\]

\[
3N_{\rm N}=2B_{\rm NN}+B_{\rm SiN}+B_{\rm NH}+d_{\rm N}.
\]

Subtracting the second from the first removes \(B_{\rm SiN}\):

\[
4N_{\rm Si}-3N_{\rm N}=2B_{\rm SiSi}-2B_{\rm NN}+B_{\rm SiH}-B_{\rm NH}+d_{\rm Si}-d_{\rm N}.
\]

Solving for the Si–Si bonds,

\[
B_{\rm SiSi}=\frac{4N_{\rm Si}-3N_{\rm N}-B_{\rm SiH}-d_{\rm Si}+B_{\rm NH}+d_{\rm N}}{2}+B_{\rm NN}.
\]

The comparisons below hold the numbers of silicon and nitrogen atoms fixed. Each N–N bond then adds one Si–Si bond, because it takes two nitrogen ends that would otherwise bind silicon. A hydrogen atom on nitrogen adds half an Si–Si bond, and a hydrogen atom on silicon removes half of one. A dangling silicon bond also removes half, so even \(10^{19}\) of them per cubic centimetre would change \(n_{\rm SiSi}\) by less than 0.1%.

For a rough hydrogen density of \(2\times10^{21}\ \mathrm{cm^{-3}}\), the change is \(\pm1\times10^{21}\ \mathrm{cm^{-3}}\). The Si–Si bond density is \(6.8\times10^{21}\ \mathrm{cm^{-3}}\) if all the hydrogen is on silicon and \(8.8\times10^{21}\ \mathrm{cm^{-3}}\) if it is all on nitrogen.

A pessimistic case combines \(x=1.22\), a mass density of \(2.6\ \mathrm{g/cm^3}\), and all of this hydrogen on silicon. Here \(b=(4-3.66)/2=0.17\), and

\[
n_{\rm SiSi}=0.17\,\frac{(2.6)(6.022\times10^{23})}{28.085+1.22(14.007)}\ \mathrm{cm^{-3}}
-1\times10^{21}\ \mathrm{cm^{-3}}
=4.9\times10^{21}\ \mathrm{cm^{-3}}.
\]

There are still about 490 Si–Si bonds per trap.

The comparison fails if enough hydrogen sits on silicon. For the original film, with no N–N, N–H or dangling bonds, the hydrogen density \(n_{\rm H}\) needed to bring the two densities together follows from \(n_{\rm SiSi}-n_{\rm H}/2=N_t\), where \(n_{\rm SiSi}\) is the hydrogen-free value:

\[
n_{\rm H}=2(n_{\rm SiSi}-N_t)=1.55\times10^{22}\ \mathrm{cm^{-3}}.
\]

This is about 15% of all atoms in the film.

The value \(x=1.2\) describes a distinctly silicon-rich film; many nitrides are closer to Si\(_3\)N\(_4\) and have fewer Si–Si bonds. Real films can also contain hydrogen. The rough density used above, \(2\times10^{21}\ \mathrm{cm^{-3}}\), is about 2% of all atoms in the original film. The largest possible shift of the bond density is half the hydrogen density, so a few atomic percent, as in films deposited thermally at high temperature, does not overturn the comparison at \(x=1.2\). Closer to Si\(_3\)N\(_4\) it can. At the same mass density, 2 atomic percent of hydrogen, all on silicon, brings the Si–Si bond density down to \(N_t\) at \(x\approx1.32\), and 5 percent does so at \(x\approx1.29\). Conversely, at \(x=4/3\), a density of \(2\times10^{21}\ \mathrm{cm^{-3}}\) of hydrogen on nitrogen produces \(1\times10^{21}\ \mathrm{cm^{-3}}\) Si–Si bonds. In such films the hydrogen, and not the small gap of part 3, decides the count. Plasma-deposited films can contain more than ten atomic percent, divided between silicon and nitrogen. For those, both Si–H and N–H bonds must be measured before the count is used.

### 5. Stored charge and the meaning of the ratio

Suppose that a density \(N\) of sites, each holding one elementary charge \(q\), fills the layer uniformly, and that all field lines leave through one face. Gauss's law gives \(dF/dz=qN/\varepsilon\) for the field magnitude \(F\), with \(z\) measured from the face where the field vanishes. At the other face,

\[
F=\frac{qNd}{\varepsilon}.
\]

For a relative permittivity of 7.5 and \(N=N_t\),

\[
F=\frac{(1.602\times10^{-19}\ \mathrm{C})(10^{25}\ \mathrm{m^{-3}})(6\times10^{-9}\ \mathrm{m})}
{7.5\,(8.854\times10^{-12}\ \mathrm{F/m})}
=1.45\times10^{8}\ \mathrm{V/m}=1.45\ \mathrm{MV/cm}.
\]

Since \(F\) is proportional to \(N\), one charge on every Si–Si bond would require a field of about 1100 MV/cm. Breakdown occurs near 10 MV/cm, a rough value, and this limits the stored density to about

\[
N=\frac{10}{1.45}\times10^{19}\ \mathrm{cm^{-3}}\approx7\times10^{19}\ \mathrm{cm^{-3}}.
\]

If the field lines leave equally through both faces, the field at each face is halved and the limit doubles. These values consider only the field inside the nitride. In a memory cell the nitride usually borders silicon dioxide, whose relative permittivity is about 3.9. The field just inside the oxide is then \(7.5/3.9\approx1.9\) times higher, and for the same breakdown field either limit falls by this factor. All these limits are far below the bond density. The experiment could not place a charge of the same sign on every Si–Si bond, whatever the electronic properties of those bonds.

If no site holds more than one elementary charge, the stored charge per volume divided by \(q\) is a lower bound on the density of sites able to trap. It then equals the full density only if all the traps were filled with charge of the same sign. If a site can hold two charges, the density obtained in this way may exceed the density of sites. The same happens when the charge is taken as the difference between a programmed and an erased state and a site can be positive, neutral or negative: its charge then changes by up to \(2q\), although it never holds more than one elementary charge. The conclusion from the bond count is accordingly conditional. If \(10^{19}\ \mathrm{cm^{-3}}\) is the full trap density, and if each trap is a single Si–Si bond, then about 0.13% of these bonds act as traps. Being an Si–Si bond would then not be sufficient, and some further feature would have to distinguish the active ones. Unusual strain or a particular local arrangement are possible candidates, but the count cannot decide between them. The ratio would also result if the excess silicon formed regions that each held one charge: with two bonds per atom and boundaries ignored, 780 bonds correspond to about 390 atoms, a sphere about 2.5 nm across. Nor does it show that the traps are Si–Si bonds at all: a different defect with a density of \(10^{19}\ \mathrm{cm^{-3}}\) would be equally compatible with it.

The numerical output below lists the main values used here.

## Numbers as computed

```
COUNTS FROM EXPLICIT STRUCTURES
diamond Si: Si-Si bonds per Si atom = 2.000
beta-Si3N4 supercell: Si atoms = 270, N atoms = 360
beta-Si3N4 supercell: Si-N bonds = 1080, Si-Si bonds = 0
N atoms removed = 36, free Si ends = 108
after joining: x = 1.200, Si-N bonds = 972, Si-Si bonds = 54
after joining: Si-Si bonds per Si atom = 0.200
random network: Si-Si counted = 385, from balance = 385
WORKED EXAMPLE
x = 1.2, mass density = 2.9 g/cm3, trap density = 1.0e+19 cm^-3
molar masses: Si = 28.085 g/mol, N = 14.007 g/mol
mass per mole of SiNx units = 44.893 g/mol
Avogadro constant = 6.0221e+23 mol^-1
Si-Si bonds per Si atom (formula) = 0.200
Si-N bonds per Si atom = 3.600
share of Si-Si among all bonds = 5.26 %
Si atom density = 3.890e+22 cm^-3
Si-Si bond density = 7.780e+21 cm^-3 = 7.78 nm^-3
Si-Si bonds per trap = 778
traps per Si-Si bond = 0.129 %
mean spacing: bonds = 0.50 nm, traps = 4.64 nm
4/3 - x for equal densities = 1.78e-04 (estimate 1.79e-04)
NEGLECTED EFFECTS
hydrogen density (rough) = 2.0e+21 cm^-3
Si-Si bond density, all H on Si = 6.78e+21 cm^-3
Si-Si bond density, all H on N = 8.78e+21 cm^-3
H on Si needed to reach trap density = 1.55e+22 cm^-3 = 15.4 at.%
pessimistic case: x = 1.22, density = 2.6 g/cm3, all H on Si
pessimistic Si-Si bond density = 4.89e+21 cm^-3, per trap = 489
layer = 6.0 nm, relative permittivity = 7.5, breakdown = 10.0 MV/cm
face field, every trap charged = 1.45 MV/cm
face field, every Si-Si bond charged = 1126 MV/cm
stored density at breakdown = 6.9e+19 cm^-3
```
